\section*{Light-hole and split-off mixing along [001] and the leading light-hole nonparabolicity, part 2}

The problem is how coupling to the split-off hole makes the light-hole band of a cubic semiconductor nonparabolic. The six-band model keeps the p orbitals $X$, $Y$, $Z$ with spin, without strain or external field. Hole energies $E$ are counted downward from the valence edge, $\mathbf k=(0,0,k)$ lies along [001], and $\varepsilon=\hbar^2k^2/2m_0$, with $m_0$ the free-electron mass. The Luttinger parameters satisfy $\gamma_2>0$ and $\gamma_1>2\gamma_2$, and $\Delta>0$ is the spin--orbit splitting.

Without spin--orbit coupling the orbital energies are
\begin{equation}
E_Z=(\gamma_1+4\gamma_2)\varepsilon,\qquad
E_X=E_Y=(\gamma_1-2\gamma_2)\varepsilon .
\label{orb}
\end{equation}
With it, the heavy hole keeps the energy $(\gamma_1-2\gamma_2)\varepsilon$, while the light hole and the split-off hole, in that order, form the block
\begin{equation}
H=\begin{pmatrix}(\gamma_1+2\gamma_2)\varepsilon&2\sqrt2\,\gamma_2\varepsilon\\
2\sqrt2\,\gamma_2\varepsilon&\gamma_1\varepsilon+\Delta\end{pmatrix}.
\label{block}
\end{equation}
The light-hole energy is its lower eigenvalue,
\begin{equation}
E=(\gamma_1+\gamma_2)\varepsilon+\frac{\Delta-S}{2},\qquad
S=\sqrt{\Delta^2-4\gamma_2\varepsilon\Delta+36\gamma_2^2\varepsilon^2}.
\label{again}
\end{equation}
The band-edge masses $m_L$ (light) and $m_H$ (heavy) obey $A=\gamma_1+2\gamma_2=m_0/m_L$ and $m_0/m_H=\gamma_1-2\gamma_2$. At the band edge the light hole has weight $2/3$ on the orbital $Z$ along the motion and $1/3$ on the transverse orbitals.

The numerical example takes $\gamma_1=5.1$, $\gamma_2=1.6$, $\Delta=0.11$ eV and $\hbar^2/2m_0=0.0381$ eV\,nm$^2$. At $k=0.3$ nm$^{-1}$, $\varepsilon=3.429$ meV. The light hole lies at $26.09$ meV, which is $2.37$ meV below the parabolic value of $28.46$ meV, and the heavy hole lies at $6.52$ meV.

\subsection{Expansion in the wave vector}

Let $x=\gamma_2\varepsilon/\Delta$ and $y=(E-\gamma_1\varepsilon)/\Delta$. Equation \eqref{again} becomes
\begin{equation}
y=x+\tfrac12-\tfrac12\sqrt{1+u},\qquad u=-4x+36x^2 .
\end{equation}
Use $\sqrt{1+u}=1+u/2-u^2/8+u^3/16-\dots$ and keep terms up to $x^3$. Since $u^2=16x^2-288x^3+\dots$ and $u^3=-64x^3+\dots$,
\begin{align}
\sqrt{1+u}&=1+(-2x+18x^2)+(-2x^2+36x^3)-4x^3+\dots\nonumber\\
&=1-2x+16x^2+32x^3+\dots,\\
y&=2x-8x^2-16x^3+\dots
\label{series}
\end{align}
In the original variables,
\begin{equation}
E=A\varepsilon-\frac{8\gamma_2^2\varepsilon^2}{\Delta}-\frac{16\gamma_2^3\varepsilon^3}{\Delta^2}+O(\varepsilon^4).
\label{Eexp}
\end{equation}
The second term is the level repulsion of second-order perturbation theory: the squared coupling $8\gamma_2^2\varepsilon^2$ divided by the distance $\Delta$. It lowers the hole energy because the split-off hole lies higher. The third term arises because the diagonal distance is $\Delta-2\gamma_2\varepsilon$, which shrinks as $k$ grows.

The third term divided by the second is $2x$, which is 10 per cent when $\gamma_2\varepsilon=0.05\,\Delta$. With the higher terms included, as in \eqref{again}, the leading correction alone misses about 8 per cent of the full shift there.

The full power series has a finite range. The square root is singular where $36x^2-4x+1=0$, that is, at
\begin{equation}
x=\frac{4\pm\sqrt{16-144}}{72}=\frac{1\pm2\sqrt2\,i}{18},\qquad |x|=\frac{\sqrt{1+8}}{18}=\frac16 .
\end{equation}
The series converges for $\gamma_2\varepsilon<\Delta/6$. Nothing special happens to the band at that energy, since the singular points are complex. Beyond it, adding more terms eventually makes the result worse, and \eqref{again} should be used.

\subsection{The nonparabolicity parameter}

A nonparabolic band can be described with a single extra parameter $\alpha$ by
\begin{equation}
E(1+\alpha E)=\frac{\hbar^2k^2}{2m_L}=A\varepsilon .
\label{kane}
\end{equation}
To match this to \eqref{Eexp}, solve \eqref{kane} by iteration. At lowest order $E=A\varepsilon$. Inserting that in the quadratic term gives $E=A\varepsilon-\alpha A^2\varepsilon^2+O(\varepsilon^3)$. Comparison of the $\varepsilon^2$ terms yields
\begin{equation}
\alpha=\frac{8}{\Delta}\left(\frac{\gamma_2}{\gamma_1+2\gamma_2}\right)^2 .
\label{alpha}
\end{equation}
The masses give a second form. Subtracting their definitions, $4\gamma_2=m_0/m_L-m_0/m_H$, and dividing by $A=m_0/m_L$ gives $\gamma_2/A=(1-m_L/m_H)/4$. Hence
\begin{equation}
\alpha=\frac{1}{2\Delta}\left(1-\frac{m_L}{m_H}\right)^2 .
\label{alpham}
\end{equation}
Within this model, $\alpha$ cannot exceed $1/(2\Delta)$, since $0<m_L<m_H$.

Differentiating \eqref{kane} with respect to $k$ gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m_L$. The mass that relates crystal momentum to velocity is therefore
\begin{equation}
m(E)\equiv\frac{\hbar^2k}{dE/dk}=m_L(1+2\alpha E),
\label{mass}
\end{equation}
correct to first order in $E$. The same mass follows without expansion from \eqref{again}. Since $dS/d\varepsilon=(36\gamma_2^2\varepsilon-2\gamma_2\Delta)/S$ and $dE/dk=(\hbar^2k/m_0)\,dE/d\varepsilon$,
\begin{equation}
\frac{m_0}{m(E)}=\gamma_1+\gamma_2+\frac{\gamma_2(\Delta-18\gamma_2\varepsilon)}{S}.
\label{massfull}
\end{equation}

Equation \eqref{kane} is a leading-order match and no more. Its own third-order term is $+2\alpha^2A^3\varepsilon^3$, whereas the third-order term in \eqref{Eexp} is negative. The form \eqref{kane} thus bends too little where that order first matters. At very large $k$ the comparison reverses, because \eqref{kane} then grows only linearly in $k$ while the six-band energy grows as $k^2$.

\subsection{Wave vector at a given energy}

Some calculations need $k$ as a function of $E$. The characteristic equation of the block is
\begin{equation}
(A\varepsilon-E)(\gamma_1\varepsilon+\Delta-E)=8\gamma_2^2\varepsilon^2 .
\end{equation}
Collecting powers of $\varepsilon$ gives $p\,\varepsilon^2+q\,\varepsilon-E(\Delta-E)=0$, with
\begin{align}
p&=\gamma_1(\gamma_1+2\gamma_2)-8\gamma_2^2=(\gamma_1+4\gamma_2)(\gamma_1-2\gamma_2),\\
q&=A(\Delta-E)-\gamma_1E .
\end{align}
For $0<E<\Delta$ and $\gamma_1>2\gamma_2$, the product of the roots is negative, so one root is positive:
\begin{equation}
\varepsilon=\frac{-q+\sqrt{q^2+4pE(\Delta-E)}}{2p}
=\frac{2E(\Delta-E)}{q+\sqrt{q^2+4pE(\Delta-E)}} .
\label{inverse}
\end{equation}
It belongs to the light hole, because the split-off energy is at least $\gamma_1\varepsilon+\Delta$. The second expression avoids cancellation when $q>0$, and the first when $q<0$.

\subsection{The example continued}

With $\gamma_1=5.1$, $\gamma_2=1.6$ and $\Delta=0.11$ eV, the masses are $m_L=0.120\,m_0$ and $m_H=0.526\,m_0$. The coefficient of $-\varepsilon^2$ is $8(1.6)^2/0.11=186$ eV$^{-1}$, and
\begin{equation}
\alpha=\frac{186.2}{(8.3)^2}\ \text{eV}^{-1}=2.70\ \text{eV}^{-1}.
\end{equation}
The series converges for $\varepsilon<11.5$ meV, or $k<0.55$ nm$^{-1}$.

At $k=0.3$ nm$^{-1}$, where $\varepsilon=3.429$ meV, the leading shift is $-2.19$ meV and the next term is $-0.22$ meV; the full shift is $-2.37$ meV. The light-hole energy of $26.1$ meV is close to $k_BT=25.9$ meV at 300 K. There $\alpha E=0.070$, and \eqref{mass} gives $0.137\,m_0$. The full expression \eqref{massfull} gives $0.145\,m_0$, which is 21 per cent above the band-edge mass. The first-order mass is thus about 5.5 per cent too low relative to the full one, although the energy from \eqref{kane} is less than 2 per cent too high. A derivative magnifies the neglected higher powers of $k$.

Light-hole energies in meV from the four descriptions are:
\begin{center}
\begin{tabular}{ccccc}
$k$ (nm$^{-1}$) & parabola & to order $k^4$ & Eq.~\eqref{kane} & Eq.~\eqref{again}\\
0.1 & 3.2 & 3.1 & 3.1 & 3.1\\
0.2 & 12.6 & 12.2 & 12.2 & 12.2\\
0.3 & 28.5 & 26.3 & 26.6 & 26.1\\
0.4 & 50.6 & 43.7 & 45.1 & 42.8\\
0.6 & 113.8 & 78.8 & 91.3 & 76.6\\
1.0 & 316.2 & 46.0 & 203.9 & 137.7
\end{tabular}
\end{center}
At $0.6$ nm$^{-1}$ the truncated expansion is still within 3 per cent of \eqref{again}, although the infinite series diverges there. At $1.0$ nm$^{-1}$ it has failed: its maximum lies at $\varepsilon=A/(2\times186\ \text{eV}^{-1})=22$ meV, and it falls beyond that. Equation \eqref{kane} keeps rising but overestimates the energy by almost half.

\subsection{The conduction band enters at the same order}

The six-band model treats all other bands through constant parameters. The conduction band lies at a finite distance, and this adds its own $k^4$ term. Include one s-like conduction state $S_c$ per spin, with hole energy $-E_g-a\varepsilon$, where $E_g$ is the gap and $a$ a dimensionless coefficient. For $\mathbf k$ along $z$ it couples to $Z$ of the same spin with squared strength $E_P\varepsilon$, which defines the Kane energy $E_P$.

Eliminating the amplitude of $S_c$ from the eigenvalue equations adds to the energy of $Z$ the term
\begin{equation}
\frac{E_P\varepsilon}{E+E_g+a\varepsilon}.
\end{equation}
At the band edge this is $E_P\varepsilon/E_g$, a part already contained in $\gamma_1+4\gamma_2$. To avoid counting it twice, subtract it. What remains is
\begin{equation}
E_P\varepsilon\left(\frac{1}{E_g+E+a\varepsilon}-\frac1{E_g}\right)\approx-\frac{E_P}{E_g^2}\,\varepsilon\,(E+a\varepsilon).
\end{equation}
Setting $E=A\varepsilon$ and multiplying by the weight $2/3$ of $Z$ in the light hole gives the energy shift to order $\varepsilon^2$. The coefficient of $-\varepsilon^2$ and the parameter $\alpha$ become
\begin{equation}
c=\frac{8\gamma_2^2}{\Delta}+\frac{2E_P}{3E_g^2}(A+a),\qquad \alpha_{\rm tot}=\frac{c}{A^2}.
\label{total}
\end{equation}
Equation \eqref{alpha} is therefore the split-off part of the nonparabolicity. Within the eight-band model it is a good estimate of the whole when the second term of $c$ is small beside the first. The ratio of the second term to the first is $E_P\Delta(A+a)/(12\gamma_2^2E_g^2)$. It grows as the gap shrinks, but also as $\Delta$ grows or $\gamma_2$ falls, so a wide gap does not make it small. Parameters of the size usual for GaAs ($\gamma_1=6.98$, $\gamma_2=2.06$, $\Delta=0.34$ eV, $E_g=1.52$ eV, $E_P=28.8$ eV, $a=-2.9$) give about $0.7$.

For the example take $E_g=1.35$ eV, $E_P=17$ eV and $a=1$. The second term is
\begin{equation}
\frac{2\times17}{3\times(1.35)^2}\times9.3\ \text{eV}^{-1}=58\ \text{eV}^{-1},
\end{equation}
which is 31 per cent of the split-off term. The parameter rises from $2.70$ to $3.54$ eV$^{-1}$. Numerical diagonalization of the eight-band matrix that contains $S_c$ gives a light-hole energy of $25.6$ meV at $k=0.3$ nm$^{-1}$, compared with $26.1$ meV in the six-band model.

\subsection{Direction, inversion asymmetry and confinement}

Along [111] the calculation has the same structure. For general $\mathbf k$ the orbital matrix has off-diagonal elements $6\gamma_3(\hbar^2/2m_0)k_ik_j$, which define $\gamma_3$. Along [111] each diagonal element is $\gamma_1\varepsilon$ and each off-diagonal element is $2\gamma_3\varepsilon$. The longitudinal orbital then has energy $(\gamma_1+4\gamma_3)\varepsilon$ and the transverse ones $(\gamma_1-2\gamma_3)\varepsilon$. Since the spin--orbit term is rotationally invariant, all six-band results hold with $\gamma_2$ replaced by $\gamma_3$. For $\gamma_3=2.1$ this gives $m_L=0.108\,m_0$ and $\alpha=3.71$ eV$^{-1}$, compared with $0.120\,m_0$ and $2.70$ eV$^{-1}$ along [001]. A single $\alpha$ taken from [001] should not be used for a density of states without averaging over directions.

Zincblende crystals lack inversion symmetry, which permits a term linear in $k$. Along [001] it couples each light-hole state to a heavy-hole state with an element of magnitude $Ck$. For an assumed $C=1$ meV\,nm and $k=0.3$ nm$^{-1}$, the element is $0.3$ meV and the bands are $19.6$ meV apart. The shift is about $(0.3)^2/19.6\approx0.005$ meV, which is negligible here.

The bulk result also serves a simple quantum well. The six-band block contains $k$ through $k^2$ alone, so with hard walls a distance $\ell$ apart and zero in-plane wave vector, $\sin(\pi z/\ell)$ times a fixed spinor is a solution. The lowest light-hole level is \eqref{again} at $k=\pi/\ell$. The value $k=0.3$ nm$^{-1}$ corresponds to $\ell=10.5$ nm. Real barriers are finite, and the state then spreads into them: with a barrier of $0.4$ eV and the same band parameters throughout, the level of this well falls from $26.1$ to about $19$ meV, and its lowering by the split-off coupling from $2.4$ to about $1.5$ meV. Uniform biaxial strain in the plane of the well adds a constant matrix to the block. The sine solution survives, but the level is then the energy of the equally strained bulk at $k=\pi/\ell$, no longer \eqref{again}. An electric field along $z$ or an in-plane wave vector removes this simple correspondence.

\subsection{Relation to a real material}

The example parameters are rounded values of the size usual for InP, with the gap near its room-temperature value; published Luttinger parameters scatter. From \eqref{alpha}, $d\ln\alpha/d\ln\gamma_2=2\gamma_1/A=1.2$, so a 10 per cent change of $\gamma_2$ at fixed $\gamma_1$ and $\Delta$ moves $\alpha$ by about 12 per cent. The scatter can be wider than 10 per cent: $\gamma_1=5.15$ with $\gamma_2=0.94$ would give $\alpha=1.30$ eV$^{-1}$. The coupling to the conduction band, left out of \eqref{alpha}, raises $\alpha$ by 31 per cent for the chosen $E_g$, $E_P$ and $a$, and by 25 per cent for $E_g=1.42$ eV, $E_P=20.7$ eV and $a=-1.62$. Replacing the gap by a low-temperature value of $1.42$ eV, with all else fixed, reduces the conduction part of $\alpha$ from $0.84$ to $0.76$ eV$^{-1}$. In a crystal the Luttinger parameters do not stay fixed, because $\gamma_1$ contains $E_P/3E_g$ and $\gamma_2$ contains $E_P/6E_g$. If $5.1$ and $1.6$ belong to the gap $1.42$ eV and only these parts change, the values at $1.35$ eV are $5.31$ and $1.70$, and the eight-band light-hole energy at $k=0.3$ nm$^{-1}$ rises from $25.7$ to $26.7$ meV. Scattering limits the meaning of the energies themselves. A rough hole mobility $\mu=150$ cm$^2$/Vs gives a momentum relaxation time $\tau=\mu m/e$. The heavy-hole mass $m$ depends on direction: it is $0.53\,m_0$ along [001] and $m_0/(\gamma_1-2\gamma_3)=1.11\,m_0$ along [111]. These two values give $\tau=45$ and $95$ fs, and $\hbar/\tau=15$ and $7$ meV. If the light hole has a similar relaxation time and $\hbar/\tau$ is taken as a rough measure of the level width, its level at 300 K is broader than the $2.4$ meV shift calculated above. A channel in a device may also be strained or confined by a field, and its carriers move in the plane. An in-plane wave vector or an in-plane shear strain couples the light-hole and split-off pair to the heavy hole, so the two-by-two block is no longer sufficient. The full six-band matrix is then needed, with the strain terms and the confining potential included and $k_z$ treated as a derivative.
